# Logarithmic threshold drift from field feedback at fixed gate voltage: a numerical check

```python
"""Threshold shift under bias temperature stress with field feedback.

Result under test: v(t) = V0*ln(1 + t/tau), V0 = t_ox/gamma, tau = V0/R0.
v      threshold shift (magnitude), R0 its initial rate
t_ox   oxide thickness, gamma exponential field acceleration of the rate
E_i    oxide field between the channel and the trapped charge
The gate voltage is fixed. The surface potential of the silicon is also held
fixed, except where a moving or full surface potential is named.
The reference side solves Poisson's equation in the oxide and integrates the
trapped density in time.
Internal units: nm, V, eV, s; 1 V/nm = 10 MV/cm; 1 nm^-2 = 1e14 cm^-2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy.special import ai_zeros

# Chosen inputs for a thin-oxide p-channel device: rough typical values,
# except rate_start, which is only illustrative
t_ox = 2.0             # nm
field_start = 0.8      # V/nm
gamma = 3.0            # cm/MV
rate_start = 1.0e-5    # V/s
temperature = 398.15   # K
depth = 0.3            # nm, distance of trapped charge from the channel
eps_r_ox, eps_r_si = 3.9, 11.7

q_over_eps_ox = const.e / (const.epsilon_0 * eps_r_ox) * 1e9   # V nm
q_over_eps_si = const.e / (const.epsilon_0 * eps_r_si) * 1e9   # V nm
kT = const.k * temperature / const.e                           # eV
hb2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # eV nm^2
gamma_nm = 10 * gamma                                          # nm/V
V0 = t_ox / gamma_nm
tau = V0 / rate_start


def shift_formula(time, scale=V0):
    return scale * np.log1p(rate_start * time / scale)


# ---- Oxide electrostatics by finite differences ----
cells = 200
h = t_ox / cells
x = np.linspace(0, t_ox, cells + 1)
bands = np.ones((3, cells - 1))
bands[1] = -2.0


def oxide_fields(density, v_ox):
    """Fields at channel and gate ends; density is in nm^-3."""
    rhs = -q_over_eps_ox * density[1:-1] * h**2
    rhs[-1] += v_ox          # gate potential is -v_ox, channel is 0
    phi = solve_banded((1, 1), bands, rhs)
    return -phi[0] / h, (phi[-1] + v_ox) / h


def threshold_shift(density):
    """Extra gate voltage that restores the channel-side field."""
    v_ref = field_start * t_ox
    return brentq(lambda dv: oxide_fields(density, v_ref + dv)[0]
                  - field_start, -0.1, 5.0, xtol=1e-13)


def sheet(number):
    density = np.zeros(cells + 1)
    density[int(round(depth / h))] = number / h
    return density


# A spread-out charge profile: shift, channel-side and gate-side fields
def profile(z):
    return 0.05 * np.sin(np.pi * z / t_ox)**2 * np.exp(-z / 0.5)


moment_gate = quad(lambda z: profile(z) * (t_ox - z), 0, t_ox)[0]
moment_channel = quad(lambda z: profile(z) * z, 0, t_ox)[0]
dv_profile = threshold_shift(profile(x))
near, far = oxide_fields(profile(x), field_start * t_ox)
assert abs(dv_profile / (q_over_eps_ox * moment_gate) - 1) < 1e-3
assert abs((field_start - near) * t_ox
           / (q_over_eps_ox * moment_gate) - 1) < 1e-3
assert abs((far - field_start) * t_ox
           / (q_over_eps_ox * moment_channel) - 1) < 1e-3

# ---- Time integration of the trapped density ----
capture_start = rate_start / (q_over_eps_ox * (t_ox - depth))   # nm^-2 s^-1


def stress_run(extra_gate_voltage=0.0, t_end=1.0e6):
    v_ox = field_start * t_ox + extra_gate_voltage

    def growth(_, y):
        e_i = oxide_fields(sheet(y[0]), v_ox)[0]
        return [capture_start * np.exp(gamma_nm * (e_i - field_start))]
    run = solve_ivp(growth, (0, t_end), [0.0], method="LSODA",
                    rtol=1e-9, atol=1e-13, dense_output=True)
    assert run.success
    return lambda time: threshold_shift(sheet(run.sol(time)[0]))


simulated = stress_run()
times = [1e2, 1e3, 1e4, 1e5, 1e6]
worst = max(abs(simulated(t) / shift_formula(t) - 1) for t in times)
assert worst < 1e-4


def local_exponent(u):
    return -np.expm1(-u) / u


for t in (1e3, 1e4, 1e5):
    slope = np.log(simulated(1.02 * t) / simulated(t / 1.02)) \
        / (2 * np.log(1.02))
    assert abs(slope - local_exponent(shift_formula(t) / V0)) < 1e-3
# Early linear law and late logarithmic law against the simulation
assert abs(simulated(50.0) / (rate_start * 50.0) - 1) < 0.01
late_log = V0 * np.log(1e6 / tau)
assert abs(simulated(1e6) / late_log - 1) < 0.005

# Gate-voltage signatures
step = 0.005
upper, lower = stress_run(step), stress_run(-step)
gain_sim = (upper(1e5) - lower(1e5)) / (2 * step)
gain_formula = -np.expm1(-shift_formula(1e5) / V0)
assert abs(gain_sim - gain_formula) < 2e-3
boosted = stress_run(0.1)
target = 0.05
time_base = brentq(lambda t: simulated(t) - target, 10, 1e6)
time_boost = brentq(lambda t: boosted(t) - target, 10, 1e6)
assert abs(time_base / time_boost / np.exp(gamma_nm * 0.1 / t_ox) - 1) < 1e-3

# Shift at which the local exponent has fallen to 1/6
u_sixth = brentq(lambda u: local_exponent(u) - 1 / 6, 0.1, 50)
gamma_needed = t_ox * u_sixth / target / 10


# ---- Surface potential: self-consistent hole subbands in silicon ----
# Hard wall at the oxide; letting the holes penetrate it would lower s
def hole_subbands(n_inv, n_dep, m_normal, m_dos=0.5):
    """Fermi level and lowest subband above the surface band edge (eV)."""
    dz, points = 0.05, 400
    z = dz * np.arange(points + 1)
    kinetic = hb2_2m / m_normal / dz**2
    dos = m_dos / (2 * np.pi * hb2_2m)
    potential = q_over_eps_si * (n_dep * z + n_inv * (1 - np.exp(-z)))
    for _ in range(500):
        levels, waves = eigh_tridiagonal(
            2 * kinetic + potential[1:], -kinetic * np.ones(points - 1),
            select="i", select_range=(0, 14))

        def filling(mu):
            return dos * kT * np.logaddexp(0, (mu - levels) / kT)
        fermi = brentq(lambda mu: filling(mu).sum() - n_inv,
                       levels[0] - 3, levels[0] + 3, xtol=1e-13)
        density = np.r_[0, (waves**2 / dz) @ filling(fermi)]
        enclosed = cumulative_trapezoid(density, z, initial=0)
        field = q_over_eps_si * (n_dep + n_inv - enclosed)
        new = cumulative_trapezoid(field, z, initial=0)
        change = np.max(np.abs(new - potential))
        potential += 0.25 * (new - potential)
        if change < 1e-7:
            return fermi, levels[0]
    raise RuntimeError("subband iteration did not converge")


# Nearly empty well: the lowest level must be the Airy level
airy_level = -ai_zeros(1)[0][0] * (
    hb2_2m / 0.3 * (q_over_eps_si * 0.05)**2)**(1 / 3)
assert abs(hole_subbands(1e-7, 0.05, 0.3)[1] / airy_level - 1) < 5e-3

n_dep = 0.02   # nm^-2, chosen depletion sheet density


def surface_fermi(e_i, mass):
    return hole_subbands(e_i / q_over_eps_ox - n_dep, n_dep, mass)


masses = (0.2, 0.3, 0.4)
extra_thickness = [(surface_fermi(0.8, m)[0] - surface_fermi(0.7, m)[0]) / 0.1
                   for m in masses]
s_mid = extra_thickness[1]
s_classical = 2 * kT / field_start
assert min(extra_thickness) > s_classical
V0_moving = (t_ox + s_mid) / gamma_nm
shift_moving = shift_formula(1e5, V0_moving)
# Full nonlinear surface potential in the feedback
grid = np.array([0.5, 0.6, 0.7, 0.8])
psi = CubicSpline(grid, [surface_fermi(e, 0.3)[0] for e in grid])
run = solve_ivp(lambda _, y: [-rate_start * np.exp(
    gamma_nm * (y[0] - field_start)) / (t_ox + psi(y[0], 1))],
    (0, 1e5), [field_start], method="LSODA", rtol=1e-9, atol=1e-12)
e_end = run.y[0, -1]
shift_nonlinear = (field_start - e_end) * t_ox + psi(field_start) - psi(e_end)
assert abs(shift_nonlinear / shift_moving - 1) < 0.02

# ---- Finite number of defect sites ----
sites = 0.1    # nm^-2, chosen
v_max = q_over_eps_ox * sites * (t_ox - depth)
run = solve_ivp(lambda _, y: rate_start * np.exp(-y / V0) * (1 - y / v_max),
                (0, 1e5), [0.0], method="LSODA", rtol=1e-9, atol=1e-12)
shift_exhaust = run.y[0, -1]
assert shift_exhaust < shift_formula(1e5)

# ---- Hole tunnelling: WKB escape time against channel resupply ----
barrier, m_tunnel = 4.5, 0.4            # eV, free-electron masses; rough
mobility, channel_length = 60.0, 1e-4   # cm^2/Vs, cm; chosen
level = surface_fermi(field_start, 0.3)[1]
action = quad(lambda z: np.sqrt((barrier - level - field_start * z)
                                * m_tunnel / hb2_2m), 0, t_ox)[0]
escape_time = const.h / (level * const.e) * np.exp(2 * action)
resupply_time = channel_length**2 / (mobility * kT)
assert escape_time > 100 * resupply_time

# ---- Gate-side field at the end of stress ----
n_end = shift_formula(1e6) / (q_over_eps_ox * (t_ox - depth))
gate_field = oxide_fields(sheet(n_end), field_start * t_ox)[1]
strength = 10.0   # MV/cm, rough breakdown strength
assert 10 * gate_field < strength

print(f"Oxide thickness: {t_ox:.1f} nm; charge depth: {depth:.1f} nm")
print(f"Initial field: {10*field_start:.1f} MV/cm; gamma: {gamma:.1f} cm/MV")
print(f"Initial oxide voltage: {field_start*t_ox:.2f} V")
print(f"Initial rate: {1e3*rate_start:.3f} mV/s")
print(f"Temperature: {temperature:.2f} K; kT/q: {1e3*kT:.1f} mV")
print(f"Feedback voltage V0: {1e3*V0:.1f} mV; time tau: {tau:.0f} s")
print(f"Late slope V0 ln10: {1e3*V0*np.log(10):.1f} mV per decade")
print("time (s), shift (mV), E_i (MV/cm), rate/R0, local exponent:")
for t in times:
    v = shift_formula(t)
    print(f"  {t:.0e}  {1e3*v:.2f}  {10*(field_start-v/t_ox):.2f}"
          f"  {np.exp(-v/V0):.4f}  {local_exponent(v/V0):.3f}")
print(f"Largest relative error, formula vs simulation: {worst:.1e}")
print(f"Shift at 1e6 s, pure logarithm: {1e3*late_log:.2f} mV")
print(f"Shift at 1e6 s without feedback: {rate_start*1e6:.1f} V")
print(f"Trapped density at 1e6 s: {1e14*n_end:.2e} cm^-2")
print(f"dv/dV_G at 1e5 s: simulated {gain_sim:.3f}, formula {gain_formula:.3f}")
print(f"Time to {1e3*target:.0f} mV: {time_base:.0f} s")
print(f"Same with 0.1 V more on the gate: {time_boost:.0f} s")
print(f"Ratio of these times: {time_base/time_boost:.3f}")
print(f"Local exponent 1/6 reached at v/V0 = {u_sixth:.3f}")
print(f"  which is a shift of {1e3*u_sixth*V0:.0f} mV")
print(f"gamma needed for 1/6 at 50 mV: {gamma_needed:.1f} cm/MV")
print("Neglected effects:")
print(f"Depletion sheet density: {1e14*n_dep:.1e} cm^-2; DOS mass: 0.5 m_e")
for m, s in zip(masses, extra_thickness):
    print(f"  normal hole mass {m:.1f} m_e: s = {s:.3f} nm")
print(f"Classical estimate 2kT/(qE): s = {s_classical:.3f} nm")
print(f"V0 with moving surface potential (0.3 m_e): {1e3*V0_moving:.1f} mV")
print(f"Shift at 1e5 s, constant s: {1e3*shift_moving:.1f} mV")
print(f"Shift at 1e5 s, full surface potential: {1e3*shift_nonlinear:.1f} mV")
print(f"Defect sites: {1e14*sites:.1e} cm^-2; full shift: {1e3*v_max:.0f} mV")
print(f"Shift at 1e5 s with site exhaustion: {1e3*shift_exhaust:.1f} mV")
print(f"Tunnel barrier: {barrier:.1f} eV; tunnel mass: {m_tunnel:.1f} m_e")
print(f"Lowest hole subband above band edge: {level:.3f} eV")
print(f"Hole escape time by tunnelling: {escape_time:.1e} s")
print(f"Channel: {1e4*channel_length:.0f} um, {mobility:.0f} cm2/Vs")
print(f"Channel resupply time: {resupply_time:.1e} s")
print(f"Gate-side field at 1e6 s: {10*gate_field:.2f} MV/cm")
print(f"Rough breakdown strength for comparison: {strength:.0f} MV/cm")
print("PASS")
```

Running it gives:

```
Oxide thickness: 2.0 nm; charge depth: 0.3 nm
Initial field: 8.0 MV/cm; gamma: 3.0 cm/MV
Initial oxide voltage: 1.60 V
Initial rate: 0.010 mV/s
Temperature: 398.15 K; kT/q: 34.3 mV
Feedback voltage V0: 66.7 mV; time tau: 6667 s
Late slope V0 ln10: 153.5 mV per decade
time (s), shift (mV), E_i (MV/cm), rate/R0, local exponent:
  1e+02  0.99  8.00  0.9852  0.993
  1e+03  9.32  7.95  0.8696  0.933
  1e+04  61.09  7.69  0.4000  0.655
  1e+05  184.84  7.08  0.0625  0.338
  1e+06  334.49  6.33  0.0066  0.198
Largest relative error, formula vs simulation: 8.6e-10
Shift at 1e6 s, pure logarithm: 334.04 mV
Shift at 1e6 s without feedback: 10.0 V
Trapped density at 1e6 s: 4.24e+12 cm^-2
dv/dV_G at 1e5 s: simulated 0.937, formula 0.938
Time to 50 mV: 7447 s
Same with 0.1 V more on the gate: 1662 s
Ratio of these times: 4.482
Local exponent 1/6 reached at v/V0 = 5.985
  which is a shift of 399 mV
gamma needed for 1/6 at 50 mV: 23.9 cm/MV
Neglected effects:
Depletion sheet density: 2.0e+12 cm^-2; DOS mass: 0.5 m_e
  normal hole mass 0.2 m_e: s = 0.519 nm
  normal hole mass 0.3 m_e: s = 0.468 nm
  normal hole mass 0.4 m_e: s = 0.435 nm
Classical estimate 2kT/(qE): s = 0.086 nm
V0 with moving surface potential (0.3 m_e): 82.3 mV
Shift at 1e5 s, constant s: 212.0 mV
Shift at 1e5 s, full surface potential: 211.8 mV
Defect sites: 1.0e+13 cm^-2; full shift: 789 mV
Shift at 1e5 s with site exhaustion: 174.2 mV
Tunnel barrier: 4.5 eV; tunnel mass: 0.4 m_e
Lowest hole subband above band edge: 0.423 eV
Hole escape time by tunnelling: 1.4e-04 s
Channel: 1 um, 60 cm2/Vs
Channel resupply time: 4.9e-09 s
Gate-side field at 1e6 s: 8.30 MV/cm
Rough breakdown strength for comparison: 10 MV/cm
PASS
```
